**Nonradiative capture with unequal vibrational frequencies**

The program computes the capture coefficient C from thermally weighted elements of the mass-weighted coordinate Q between displaced oscillators with quanta e_i (initial) and e_f (final). D is the displacement, E0 the zero-phonon energy, W the linear electron-phonon coupling and sigma the Gaussian width. It asserts that overlaps integrated on a grid agree with a 60-digit ladder recursion, and that the double-precision ladder loses accuracy in high rows while it keeps a tiny lowest-row overlap that the grid cannot resolve. It also asserts the closed Bessel form for equal quanta, the ripple and bias laws of Gaussian broadening, the classical limit at 2000 K, and convergence with grid and levels. For quanta of 40 and 45 meV, C is 1.71e-9 cm^3/s at 300 K. Setting both quanta to 40, 42.5 or 45 meV multiplies this by 0.15, 0.39 or 0.71, with D, E0, W and sigma fixed. The output also sizes anharmonicity, a shift of E0, the choice of coupling origin, the Coulomb factor of a charged centre and thermal re-emission.

## Numerical verification

```python
"""
Result under test: the nonradiative capture coefficient
  C = V g (2 pi/hbar) W^2 sum_m p_m sum_n |<m|Q|n>|^2 K(E0 + m e_i - n e_f)
for displaced oscillators of unequal quanta e_i (initial) and e_f (final).
Q: mass-weighted coordinate (amu^1/2 Angstrom), zero at the initial minimum;
D: shift of the final minimum; E0: zero-phonon energy; p_m: thermal weight;
W: linear electron-phonon coupling in volume V; g: degeneracy;
K: delta function broadened by a Gaussian of width sigma.
Energies are in eV, C is in cm^3/s.
"""
import math
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import iv

EV = const.e
KB = const.k / EV
HBAR = const.hbar / EV
H2 = const.hbar**2 / (const.atomic_mass * 1e-20 * EV)  # eV amu Angstrom^2

E_I, E_F, SHIFT, GAP = 0.040, 0.045, 1.5, 1.0
COUPLING, VOLUME, DEGENERACY, SIGMA = 0.05, 1000.0, 1.0, 0.032
EPS_R, MASS = 9.0, 0.3
PREFACTOR = VOLUME * 1e-24 * DEGENERACY * 2 * math.pi / HBAR * COUPLING**2


def oscillator_states(quantum, centre, count, grid):
    """Normalised oscillator functions from the Hermite-function recursion."""
    length = math.sqrt(H2 / quantum)
    x = (grid - centre) / length
    states = np.empty((count, len(grid)))
    states[0] = math.pi**-0.25 * np.exp(-x * x / 2) / math.sqrt(length)
    states[1] = math.sqrt(2) * x * states[0]
    for n in range(1, count - 1):
        states[n + 1] = (math.sqrt(2 / (n + 1)) * x * states[n]
                         - math.sqrt(n / (n + 1)) * states[n - 1])
    return states


def grid_elements(e_i, e_f, shift, m_count, n_count, origin=0.0, points=2001):
    """<m|Q-origin|n> by direct integration; origin=None gives <m|n>."""
    grid = np.linspace(-8.5, 10.0, points)
    factor = np.ones(points) if origin is None else grid - origin
    left = oscillator_states(e_i, 0.0, m_count, grid)
    right = oscillator_states(e_f, shift, n_count, grid)
    return (left * factor * (grid[1] - grid[0])) @ right.T


def ladder_overlaps(e_i, e_f, shift, m_max, n_max, number=float):
    """<m|n> from ladder-operator recursions, in the chosen arithmetic."""
    root = math.sqrt if number is float else mp.sqrt
    expo = math.exp if number is float else mp.exp
    e_i, e_f, shift, h2 = [number(v) for v in (e_i, e_f, shift, H2)]
    c = (e_f + e_i) / (2 * root(e_i * e_f))
    s = (e_f - e_i) / (2 * root(e_i * e_f))
    beta = shift * root(e_f / (2 * h2))
    roots = [root(number(k)) for k in range(max(m_max, n_max) + 2)]
    rows = []
    for m in range(m_max + 1):
        if m == 0:
            first = expo(-e_i * e_f * shift**2
                         / (2 * h2 * (e_i + e_f))) / root(c)
        else:
            first = beta * rows[m - 1][0]
            if m > 1:
                first -= s * roots[m - 1] * rows[m - 2][0]
            first /= c * roots[m]
        row = [first]
        for n in range(n_max):
            value = -beta * (1 - s / c) * row[n]
            if m > 0:
                value += roots[m] / c * rows[m - 1][n]
            if n > 0:
                value += s / c * roots[n] * row[n - 1]
            row.append(value / roots[n + 1])
        rows.append(row)
    return np.array([[float(v) for v in row] for row in rows])


def broadened_sum(elements, final_levels, e_i, gap, temp, sigma, corrected):
    m = np.arange(elements.shape[0])
    ratio = e_i / (KB * temp)
    weights = (1 - math.exp(-ratio)) * np.exp(-m * ratio)
    x = (gap + m[:, None] * e_i - final_levels[None, :]) / sigma
    kernel = np.exp(-x * x / 2) / (sigma * math.sqrt(2 * math.pi))
    if corrected:
        kernel = kernel * (1.5 - x * x / 2)
    return PREFACTOR * float(np.sum(weights[:, None] * elements**2 * kernel))


def capture(e_i, e_f, shift, gap, temp, sigma=SIGMA, corrected=True,
            origin=0.0, cut=30, points=2001):
    m_count = int(cut * KB * temp / e_i) + 5
    n_count = int((gap + m_count * e_i + 8 * sigma) / e_f) + 2
    elements = grid_elements(e_i, e_f, shift, m_count, n_count, origin, points)
    return broadened_sum(elements, np.arange(n_count) * e_f, e_i, gap, temp,
                         sigma, corrected)


def equal_line(quantum, shift, order, temp):
    """Thermal |<m|Q|m+order>|^2 for equal quanta, closed Bessel form."""
    hr = quantum * shift**2 / (2 * H2)
    occ = 1 / math.expm1(quantum / (KB * temp))
    z = 2 * hr * math.sqrt(occ * (occ + 1))
    return (shift**2 / 4 * (1 - order / hr)**2 * math.exp(-hr * (2 * occ + 1))
            * ((occ + 1) / occ)**(order / 2) * iv(order, z))


def equal_envelope(quantum, shift, gap, temp):
    return PREFACTOR * equal_line(quantum, shift, gap / quantum, temp) / quantum


def crossings(e_i, e_f, shift, gap):
    k_i, k_f = e_i**2 / (2 * H2), e_f**2 / (2 * H2)
    minimum_gap = gap - (e_i - e_f) / 2
    found = np.roots([k_i - k_f, 2 * k_f * shift,
                      minimum_gap - k_f * shift**2])
    real = np.array([r.real for r in found if abs(r.imag) < 1e-10])
    return real[np.argsort(np.abs(real))], k_i, k_f


def classical_capture(e_i, e_f, shift, gap, temp):
    q, k_i, k_f = crossings(e_i, e_f, shift, gap)
    density = (math.sqrt(k_i / (math.pi * KB * temp))
               * np.exp(-k_i * q * q / (KB * temp)))
    slope = np.abs(2 * k_i * q - 2 * k_f * (q - shift))
    return PREFACTOR * float(np.sum(q * q * density / slope))


def anharmonic_capture(a, temp):
    """Final curve k x^2 (1 - a x + 7/12 a^2 x^2), x = Q - D."""
    size, kept = 120, 80
    m_count = int(30 * KB * temp / E_I) + 5
    elements = grid_elements(E_I, E_F, SHIFT, m_count, size)
    off = np.sqrt(np.arange(1, size + 10)) * math.sqrt(H2 / (2 * E_F))
    x = np.diag(off, 1) + np.diag(off, -1)
    x3 = x @ x @ x
    extra = E_F**2 / (2 * H2) * (-a * x3 + 7 / 12 * a * a * (x3 @ x))
    ham = np.diag(np.arange(size) * E_F) + extra[:size, :size]
    levels, vectors = np.linalg.eigh(ham)
    return broadened_sum(elements @ vectors[:, :kept],
                         levels[:kept] - levels[0], E_I, GAP, temp, SIGMA, True)


# Overlaps: direct integration against the ladder recursion in 60 digits.
mp.mp.dps = 60
reference = ladder_overlaps(E_I, E_F, SHIFT, 60, 140, mp.mpf)
ladder = ladder_overlaps(E_I, E_F, SHIFT, 60, 140)
direct = grid_elements(E_I, E_F, SHIFT, 61, 141, origin=None)
grid_error = np.max(np.abs(direct - reference))
ladder_error = np.max(np.abs(ladder - reference), axis=1)
assert grid_error < 1e-12
assert ladder_error[40] > 100 * grid_error
tail = reference[0, 140]
tail_ladder = abs(ladder[0, 140] / tail - 1)
tail_grid = abs(direct[0, 140] / tail - 1)
assert tail_ladder < 1e-11 and tail_grid > 1e-3

# One thermal line for equal quanta: integration against the Bessel form.
line_elements = np.diagonal(grid_elements(E_F, E_F, SHIFT, 41, 63), 22)
boltz = math.exp(-E_F / (KB * 300))
line_sum = np.sum((1 - boltz) * boltz**np.arange(41) * line_elements**2)
line_closed = equal_line(E_F, SHIFT, 22, 300)
assert abs(line_sum / line_closed - 1) < 1e-9

# Ripple of a too narrow Gaussian, scanned over one line spacing.
narrow = 0.4 * E_F
scan = [capture(E_F, E_F, SHIFT, GAP + E_F * j / 16, 300, narrow, False)
        / equal_envelope(E_F, SHIFT, GAP + E_F * j / 16, 300)
        for j in range(16)]
ripple = (max(scan) - min(scan)) / 2
ripple_law = 2 * math.exp(-2 * math.pi**2 * 0.4**2)
assert abs(ripple / ripple_law - 1) < 0.10  # envelope curvature, sampling

# Bias on a steep envelope (smaller shift), with and without correction.
steep = 1.0
envelope = equal_envelope(E_F, steep, GAP, 300)
h = 0.005
logs = [math.log(equal_envelope(E_F, steep, GAP + d, 300)) for d in (-h, 0, h)]
kappa = (logs[2] - logs[0]) / (2 * h)
gamma = -(logs[2] - 2 * logs[1] + logs[0]) / h**2
spread = 1 + gamma * SIGMA**2
bias_law = kappa**2 * SIGMA**2 / (2 * spread) - math.log(spread) / 2
plain = capture(E_F, E_F, steep, GAP, 300, corrected=False) / envelope
fixed = capture(E_F, E_F, steep, GAP, 300) / envelope
assert abs(math.log(plain) - bias_law) < 0.01
assert abs(fixed - 1) < abs(plain - 1) / 3
main_env = (capture(E_F, E_F, SHIFT, GAP, 300)
            / equal_envelope(E_F, SHIFT, GAP, 300))
assert abs(main_env - 1) < 0.01

# Classical limit, and the classical origin of the equal-frequency error.
hot = (capture(E_I, E_F, SHIFT, GAP, 2000)
       / classical_capture(E_I, E_F, SHIFT, GAP, 2000))
assert abs(hot - 1) < 0.03
MEAN = (E_I + E_F) / 2
ratio_quantum = (capture(MEAN, MEAN, SHIFT, GAP, 800)
                 / capture(E_I, E_F, SHIFT, GAP, 800))
ratio_classical = (classical_capture(MEAN, MEAN, SHIFT, GAP, 800)
                   / classical_capture(E_I, E_F, SHIFT, GAP, 800))
assert abs(math.log(ratio_quantum / ratio_classical)) < 0.12

base = capture(E_I, E_F, SHIFT, GAP, 300)
finer = capture(E_I, E_F, SHIFT, GAP, 300, cut=45, points=3001)
assert abs(finer / base - 1) < 1e-8
assert abs(anharmonic_capture(0.0, 300) / base - 1) < 1e-6

print(f"Input quanta e_i, e_f: {E_I*1e3:.1f}, {E_F*1e3:.1f} meV")
print(f"Input D: {SHIFT:.2f} amu^1/2 A; E0: {GAP:.2f} eV")
print(f"Input W: {COUPLING:.3f} eV/(amu^1/2 A); V: {VOLUME:.0f} A^3; "
      f"g: {DEGENERACY:.0f}")
print(f"Input sigma: {SIGMA*1e3:.1f} meV")
print(f"Huang-Rhys factor with e_f: {E_F*SHIFT**2/(2*H2):.3f}")
print(f"Overlap S_00: {reference[0, 0]:.6e}; S_0,22: {reference[0, 22]:.6e}")
print(f"Grid overlap error, m<=60, n<=140: {grid_error:.1e}")
for m in (10, 20, 40):
    print(f"Double ladder error in row m={m}: {ladder_error[m]:.1e}")
print(f"Tail S_0,140: {tail:.3e}; relative error ladder {tail_ladder:.1e}, "
      f"grid {tail_grid:.1e}")
print(f"Equal-quanta line p=22, 300 K: sum {line_sum:.6e}, "
      f"Bessel {line_closed:.6e} amu A^2")
print(f"Ripple at sigma=0.4 e_f: {100*ripple:.2f} %, law {100*ripple_law:.2f} %")
u = 2 * math.pi**2 * (SIGMA / E_F)**2
print(f"Ripple law, corrected kernel, input sigma: "
      f"{200*(1+u)*math.exp(-u):.3f} %")
print(f"Steep case D={steep:.1f} amu^1/2 A: plain/envelope {plain:.4f}, "
      f"law {math.exp(bias_law):.4f}")
print(f"Steep case: corrected/envelope {fixed:.4f}")
print(f"Main D, equal e_f: corrected/envelope {main_env:.5f}")
for label, a, b in (("unequal", E_I, E_F), ("equal e_i", E_I, E_I),
                    ("equal mean", MEAN, MEAN), ("equal e_f", E_F, E_F)):
    q, k_i, _ = crossings(a, b, SHIFT, GAP)
    print(f"Crossing, {label}: Q={q[0]:.4f} amu^1/2 A, "
          f"barrier {k_i*q[0]**2*1e3:.1f} meV")
print("T (K), C (cm^3/s), C_eq/C for e_i, mean, e_f:")
for temp in (100, 300, 500, 800):
    true = capture(E_I, E_F, SHIFT, GAP, temp)
    r = [capture(e, e, SHIFT, GAP, temp) / true for e in (E_I, MEAN, E_F)]
    print(f"  {temp}  {true:.4e}  {r[0]:.4f}  {r[1]:.4f}  {r[2]:.4f}")
print("At 300 K, e_i fixed: e_f (meV), C_eq/C for e_i, mean, e_f:")
for e_f in (0.041, 0.042, 0.045, 0.050):
    true = capture(E_I, e_f, SHIFT, GAP, 300)
    r = [capture(e, e, SHIFT, GAP, 300) / true
         for e in (E_I, (E_I + e_f) / 2, e_f)]
    print(f"  {e_f*1e3:.1f}  {r[0]:.4f}  {r[1]:.4f}  {r[2]:.4f}")
print(f"Quantum/classical C at 2000 K: {hot:.4f}")
print(f"Quantum/classical C at 300 K: "
      f"{base/classical_capture(E_I, E_F, SHIFT, GAP, 300):.4f}")
print(f"C_eq/C, mean, 800 K: quantum {ratio_quantum:.4f}, "
      f"classical {ratio_classical:.4f}")
print(f"Relative shift, finer grid and more levels: {abs(finer/base-1):.1e}")
plain_main = capture(E_I, E_F, SHIFT, GAP, 300, corrected=False)
print(f"Plain/corrected Gaussian, 300 K: {plain_main/base:.4f}")

x_cross = crossings(E_I, E_F, SHIFT, GAP)[0][0] - SHIFT
for a in (0.05, -0.05):
    change = -a * x_cross + 7 / 12 * (a * x_cross)**2
    print(f"Anharmonic a={a:+.2f} (amu^1/2 A)^-1: final energy at old crossing "
          f"{100*change:+.1f} %, C factor {anharmonic_capture(a, 300)/base:.3f}")
up = capture(E_I, E_F, SHIFT, GAP + 0.05, 300) / base
down = capture(E_I, E_F, SHIFT, GAP - 0.05, 300) / base
print(f"E0 +50 / -50 meV, 300 K: C factors {up:.3f} / {down:.3f}")
moved = capture(E_I, E_F, SHIFT, GAP, 300, origin=SHIFT) / base
print(f"Coupling origin at final minimum, same W: C factor {moved:.3f}")

rydberg = (const.physical_constants["Rydberg constant times hc in eV"][0]
           * MASS / EPS_R**2)


def coulomb_average(attractive):
    def integrand(v):
        y = 2 * math.pi * math.sqrt(rydberg / (KB * 300 * v))
        factor = y / -math.expm1(-y)
        if not attractive:
            factor *= math.exp(-y)
        return 2 / math.sqrt(math.pi) * math.sqrt(v) * math.exp(-v) * factor
    return quad(integrand, 0, 60, limit=200)[0]


print(f"Rough AlN inputs: dielectric constant {EPS_R:.1f}, mass {MASS:.2f} m_e")
print(f"Coulomb factor if singly charged, 300 K: attractive "
      f"{coulomb_average(True):.2f}, repulsive {coulomb_average(False):.2e}")
speed = 100 * math.sqrt(8 * const.k * 300 / (math.pi * MASS * const.m_e))
print(f"Thermal speed, 300 K: {speed:.3e} cm/s; cross section: "
      f"{base/speed:.3e} cm^2")
for temp in (300, 800):
    states = 2e-6 * (2 * math.pi * MASS * const.m_e * const.k * temp
                     / const.h**2)**1.5
    emission = (capture(E_I, E_F, SHIFT, GAP, temp) * states
                * math.exp(-GAP / (KB * temp)))
    print(f"{temp} K: band density {states:.2e} cm^-3, "
          f"rough re-emission rate {emission:.2e} s^-1")
print("success")
```

Printed output:

```
Input quanta e_i, e_f: 40.0, 45.0 meV
Input D: 1.50 amu^1/2 A; E0: 1.00 eV
Input W: 0.050 eV/(amu^1/2 A); V: 1000 A^3; g: 1
Input sigma: 32.0 meV
Huang-Rhys factor with e_f: 12.111
Overlap S_00: 3.345770e-03; S_0,22: 6.797074e-02
Grid overlap error, m<=60, n<=140: 9.1e-15
Double ladder error in row m=10: 3.6e-12
Double ladder error in row m=20: 3.4e-09
Double ladder error in row m=40: 3.3e-04
Tail S_0,140: 6.153e-37; relative error ladder 6.7e-16, grid 4.6e+20
Equal-quanta line p=22, 300 K: sum 2.457084e-03, Bessel 2.457084e-03 amu A^2
Ripple at sigma=0.4 e_f: 8.80 %, law 8.50 %
Ripple law, corrected kernel, input sigma: 0.102 %
Steep case D=1.0 amu^1/2 A: plain/envelope 1.3617, law 1.3625
Steep case: corrected/envelope 0.9521
Main D, equal e_f: corrected/envelope 1.00176
Crossing, unequal: Q=-0.6041 amu^1/2 A, barrier 69.8 meV
Crossing, equal e_i: Q=-0.9917 amu^1/2 A, barrier 188.2 meV
Crossing, equal mean: Q=-0.7929 amu^1/2 A, barrier 135.8 meV
Crossing, equal e_f: Q=-0.6262 amu^1/2 A, barrier 95.0 meV
T (K), C (cm^3/s), C_eq/C for e_i, mean, e_f:
  100  8.3097e-10  0.0652  0.2760  0.7390
  300  1.7098e-09  0.1540  0.3904  0.7148
  500  2.7976e-09  0.3501  0.5973  0.8003
  800  3.7975e-09  0.7281  0.8940  0.9225
At 300 K, e_i fixed: e_f (meV), C_eq/C for e_i, mean, e_f:
  41.0  0.5545  0.6873  0.8396
  42.0  0.3496  0.5294  0.7564
  45.0  0.1540  0.3904  0.7148
  50.0  0.1349  0.6262  0.9081
Quantum/classical C at 2000 K: 0.9984
Quantum/classical C at 300 K: 1.5020
C_eq/C, mean, 800 K: quantum 0.8940, classical 0.8546
Relative shift, finer grid and more levels: 1.9e-13
Plain/corrected Gaussian, 300 K: 0.9971
Anharmonic a=+0.05 (amu^1/2 A)^-1: final energy at old crossing +11.2 %, C factor 1.171
Anharmonic a=-0.05 (amu^1/2 A)^-1: final energy at old crossing -9.9 %, C factor 0.589
E0 +50 / -50 meV, 300 K: C factors 0.770 / 1.223
Coupling origin at final minimum, same W: C factor 12.088
Rough AlN inputs: dielectric constant 9.0, mass 0.30 m_e
Coulomb factor if singly charged, 300 K: attractive 9.91, repulsive 1.14e-02
Thermal speed, 300 K: 1.965e+07 cm/s; cross section: 8.703e-17 cm^2
300 K: band density 4.12e+18 cm^-3, rough re-emission rate 1.12e-07 s^-1
800 K: band density 1.80e+19 cm^-3, rough re-emission rate 3.42e+04 s^-1
success
```
